# Optical ionization energy and thermal depth of a trap

**Q:** I want to know how long a trapped electron stays in an insulating film. I shine light on the film, find the photon energy that lifts the electron into the conduction band, and call that energy the trap depth. Then I put it into $\exp(E/kT)$. The electron has the same two states in both experiments, so the energy between them must be the same.

**A:** The electron has two states, but each also has a lattice around it. Where are the atoms just before the photon arrives, and where are they just after?

**Q:** Before, they sit where the trapped electron holds them. Just after, they are in the same place, because they are too heavy to follow the electronic transition. Later they move to suit the empty trap.

**A:** Then let us draw energy against atomic position. I describe the motion by one mass-weighted coordinate $Q$, so that its kinetic energy is $\tfrac12\dot Q^2$. I assume that both states are harmonic with the same angular frequency $\omega$. I put the minimum of the occupied state at $Q=0$ with zero energy, and that of the ionized state at $Q=\Delta Q$:

$$V_t(Q)=\tfrac12\omega^2Q^2,\qquad V_i(Q)=E_{th}+\tfrac12\omega^2(Q-\Delta Q)^2 .$$

The ionized energy includes the electron, at rest at the conduction-band edge. The thermal depth $E_{th}$ is the difference between the two minima, where each lattice has relaxed. What does your photon measure?

**Q:** The vertical distance at $Q=0$:

$$E_{opt}=V_i(0)-V_t(0)=E_{th}+\tfrac12\omega^2\Delta Q^2 .$$

So there is an extra term.

**A:** It is the relaxation energy $\lambda$ on the ionized curve. Measured in vibrational quanta it is

$$\lambda=\tfrac12\omega^2\Delta Q^2=S\hbar\omega,\qquad E_{opt}=E_{th}+\lambda ,$$

where $S$ is the Huang–Rhys factor. Take rough values for an electron trap in HfO$_2$: $E_{th}=1.2$ eV, $\hbar\omega=60$ meV and $S=15$. Then $\lambda=15\times0.060=0.90$ eV and $E_{opt}=1.2+0.9=2.1$ eV, a wavelength of 590 nm. A photon of energy $E_{th}$ would have 1033 nm. Solving $S\hbar\omega=\tfrac12\omega^2\Delta Q^2$ for the displacement gives $\Delta Q=\sqrt{2S\hbar/\omega}$, here 1.45 amu$^{1/2}$ Å.

**Q:** But energy is conserved. If I must supply 2.1 eV, how can the final state lie only 1.2 eV up?

**A:** It lies 2.1 eV up just after the transition. The lattice then slides to its new minimum and passes 0.9 eV to other vibrations as heat. Now bring the electron back vertically at $Q=\Delta Q$:

$$V_i(\Delta Q)-V_t(\Delta Q)=E_{th}-\tfrac12\omega^2\Delta Q^2=E_{th}-\lambda=0.3\ \text{eV}.$$

After that the occupied lattice relaxes by another 0.9 eV. Around the cycle, 2.1 eV goes in and $0.9+0.3+0.9=2.1$ eV comes out. The two vertical energies differ by $2\lambda$, and for equal curvatures $E_{th}$ lies midway between them.

**Q:** Why does heat get the cheaper price? A thermally emitted electron also leaves a lattice that has to rearrange.

**A:** Separate two questions: how often the trap is empty in equilibrium, and how fast it empties. For the first, count states. With $x=\hbar\omega/kT$, the occupied lattice has the partition function

$$Z_t=\sum_{n=0}^{\infty}e^{-(n+1/2)x}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)} .$$

Moving the centre of an oscillator does not change its level spacing. The ionized levels are therefore $E_{th}+(m+\tfrac12)\hbar\omega$, and

$$Z_i=e^{-E_{th}/kT}\,Z_t,\qquad \frac{Z_i}{Z_t}=e^{-E_{th}/kT}.$$

The displacement has dropped out. To get an occupation we must also let the electron join a reservoir with chemical potential $\mu$. The occupied trap then gains a weight $e^{\mu/kT}$. The empty trap no longer contains the band-edge electron, so we subtract the band-edge energy $E_c$ from its energy. With electronic degeneracies $g_i$ and $g_t$,

$$\frac{P_{empty}}{P_{occ}}=\frac{g_i}{g_t}\exp\!\left(\frac{E_c-\mu-E_{th}}{kT}\right).$$

This is where a thermal depth enters equilibrium, and $E_{opt}$ does not appear. For one electron of either spin in an otherwise closed-shell trap, $g_i/g_t=\tfrac12$. That shifts the apparent level by $kT\ln2=18$ meV at 300 K, which is small beside $\lambda$.

**Q:** That settles equilibrium. My device cares about the rate, and there must be a barrier on the way.

**A:** Yes. In the classical picture the lattice fluctuates until the two curves have equal energy, and the electron can then change state without a photon. Let $u=Q/\Delta Q$. The curves become $\lambda u^2$ and $E_{th}+\lambda(u-1)^2$. Setting them equal and cancelling $\lambda u^2$ leaves

$$0=E_{th}-2\lambda u+\lambda\quad\Rightarrow\quad u_c=\frac{E_{th}+\lambda}{2\lambda}.$$

The barrier for emission is the height of this point above the occupied minimum:

$$B_{em}=\lambda u_c^2=\frac{(E_{th}+\lambda)^2}{4\lambda}.$$

For capture we measure from the ionized minimum. Since $u_c-1=(E_{th}-\lambda)/2\lambda$,

$$B_{cap}=\lambda(u_c-1)^2=\frac{(E_{th}-\lambda)^2}{4\lambda}.$$

In the difference of the squares only the cross terms survive, so $B_{em}-B_{cap}=4E_{th}\lambda/4\lambda=E_{th}$. For our trap $u_c=1.167$, $B_{em}=2.1^2/3.6=1.225$ eV and $B_{cap}=0.3^2/3.6=0.025$ eV.

**Q:** So the emission slope is nearly the thermal depth, and I can read $E_{th}$ from an Arrhenius plot.

**A:** Here, nearly. It is no general rule, because the slope contains the capture barrier. Consider a second trap with $E_{th}=4\hbar\omega$ and $S=40$. Its emission barrier is $(4+40)^2/160=12.1$ quanta, three times its depth. Its vertical energy is 44 quanta. Three different numbers now describe one trap.

**Q:** Atoms are quantum objects. Can they not tunnel through that barrier?

**A:** They can, so I calculated the emission rate without assuming a classical crossing. Take the electronic matrix element as constant. Emission to the band edge conserves energy if the lattice gives up $p=E_{th}/\hbar\omega$ quanta, so

$$k_{em}\propto\sum_{n\ge p}P_n\,|\langle n-p;i|n;t\rangle|^2,\qquad P_n=(1-e^{-x})e^{-nx}.$$

The overlaps come from numerical diagonalization of the displaced oscillator in the basis of the undisplaced one.

To compare with the classical barrier we need its prefactor. The classical probability density of $Q$ is $\sqrt{\omega^2/2\pi kT}\,e^{-V_t/kT}$. At the crossing this gives a rate proportional to $T^{-1/2}e^{-B_{em}/kT}$, so it is $\sqrt T\,k_{em}$ that should have slope $B_{em}$. For the second trap, between $kT=3.0$ and 3.3 quanta, the sum gives 12.02 quanta against the classical 12.10. The crossing barrier governs the slope there, and the depth of 4 quanta does not. But that is a hot lattice: with quanta of 60 meV, $kT=3$ quanta means about 2100 K. At 300 K such a trap has $kT=0.43$ quanta, and the same slope falls to 9.4 quanta, because the lattice now tunnels below the crossing. That is still more than twice the depth.

For the HfO$_2$ parameters $p=1.2/0.060=20$. The slope of $\ln k_{em}$ itself between 300 and 398 K is 1.203 eV. The classical prefactor lowers the raw slope by $\tfrac12kT$, about 0.015 eV in this range, so the classical estimate is $1.225-0.015=1.210$ eV. The two agree to within 0.01 eV, but this is a weak test of the classical picture: detailed balance puts $E_{th}$ into both slopes, and the capture barrier that remains is small for this trap. Both slopes are far from 2.1 eV.

**Q:** I have an objection from the optical side. My spectrum has no sharp edge at the vertical energy. There is signal well below it. Does that not contradict your vertical arrow?

**A:** The arrow starts at one position, but the lattice has a distribution of positions. Start at zero temperature. Let $a$ lower the occupied oscillator and $b$ the ionized one. Since $Q=\sqrt{\hbar/2\omega}\,(a+a^\dagger)$ and the second oscillator is centred at $\Delta Q$,

$$b=a-\Delta Q\sqrt{\frac{\omega}{2\hbar}}=a-\sqrt S .$$

The initial ground state obeys $a|0;t\rangle=0$, hence $b|0;t\rangle=-\sqrt S\,|0;t\rangle$. Expand it as $\sum_m c_m|m;i\rangle$ and compare coefficients:

$$\sqrt{m+1}\,c_{m+1}=-\sqrt S\,c_m\quad\Rightarrow\quad c_m=\frac{(-\sqrt S)^m}{\sqrt{m!}}\,c_0 .$$

Normalization requires $|c_0|^2\sum_m S^m/m!=|c_0|^2e^S=1$. The transition to level $m$ therefore has the weight

$$w_m=e^{-S}\frac{S^m}{m!}\quad\text{at energy}\quad E_{th}+m\hbar\omega .$$

The two zero-point energies cancel because the frequencies are equal. The mean number of quanta is $S$, so the mean energy is $E_{th}+S\hbar\omega=E_{opt}$.

**Q:** But the first line, $m=0$, lies at $E_{th}$! The true optical threshold is the thermal depth after all.

**A:** In the strict sense, at zero temperature and in this model, yes. That is why I speak of the vertical energy and not of "the threshold". The weight of that line is $e^{-15}=3\times10^{-7}$. With a small $S$ and a cold sample you could read $E_{th}$ from the onset of the signal, provided the electronic cross-section does not rise too slowly there. With $S=15$ a practical measurement misses it and sees a broad rise instead. The vibrational weight is centred at 2.1 eV, but the position of the rise also depends on the electronic cross-section.

**Q:** And at room temperature?

**A:** We can find the mean and the width without knowing each overlap. Let $H_t$ and $H_i$ be the two lattice Hamiltonians. The kinetic energies cancel in their difference:

$$D=H_i-H_t=E_{th}+\lambda-\omega^2\Delta Q\,Q .$$

For an initial level $n$, summing over all final levels $f$ with their overlaps gives the mean transition energy

$$\sum_f|\langle f|n\rangle|^2(E_f-E_n)=\langle n|H_i-E_n|n\rangle=\langle n|D|n\rangle=E_{th}+\lambda,$$

because $\langle n|Q|n\rangle=0$. This holds for every $n$, so the thermal centroid does not move. For the mean square, use $(H_i-E_n)|n\rangle=D|n\rangle$:

$$\sum_f|\langle f|n\rangle|^2(E_f-E_n)^2=\langle n|D^2|n\rangle .$$

After subtracting the squared mean and averaging over $n$, we are left with

$$\sigma^2=\omega^4\Delta Q^2\langle Q^2\rangle,\qquad \langle Q^2\rangle=\frac{\hbar}{2\omega}\coth\frac{\hbar\omega}{2kT}.$$

Since $\omega^2\Delta Q^2=2\lambda$, this is

$$\sigma^2=\lambda\hbar\omega\coth\frac{\hbar\omega}{2kT}.$$

At 300 K, $kT=25.85$ meV and the hyperbolic cotangent is 1.22. Thus $\sigma=\sqrt{0.90\times0.060\times1.22}=0.256$ eV. A Gaussian with this $\sigma$ has a full width at half maximum of 0.60 eV.

**Q:** How much signal would I see at a photon energy of 1.5 eV?

**A:** That also depends on how the electronic cross-section rises above the band edge. As a simple model let it be a step: each vibrational transition contributes fully once the photon can pay for it. Adding the thermally weighted overlaps at 300 K gives these fractions of the plateau:

- 1.2 eV: $7\times10^{-5}$
- 1.5 eV: 0.9 %
- 2.1 eV: 56 %
- 2.7 eV: 99 %

Each of these energies coincides with a vibrational line, which is counted in full. Just below the line at 1.5 eV the share is only 0.4 %. A sensitive detector finds a tail far below 2.1 eV. The photon energy at which you first notice a signal then depends on your detector as well as on the trap. A cross-section that rises gradually moves the visible edge upward.

**Q:** Can I recover the thermal depth from light, then?

**A:** You need $\lambda$ as well. Within this model the width supplies it if $\hbar\omega$ is known: $\lambda=0.256^2/(0.060\times1.22)\approx0.90$ eV, and $2.1-0.9=1.2$ eV. This needs equal curvatures: if the ionized frequency were 10 % lower, the same recipe would return about 1.33 eV. The centroid must first be separated from the electronic cross-section. A spread of trap energies in a disordered film adds its own variance, and if you ignore it you obtain too large a $\lambda$. If the reverse vertical transition emits measurable light, half the sum of the two vertical energies gives $E_{th}$, again for equal curvatures. The emission spectrum, in photons per energy interval, must first be divided by the cube of the photon energy, because spontaneous emission favours the higher energies. For our trap this route is unsafe: the reverse energy of 0.3 eV is hardly larger than $\sigma$, and the uncorrected light would be centred near 0.6 eV.

**Q:** What if the curvatures are not equal?

**A:** Let the ionized frequency be $r\omega$, with $E_{th}$ still the difference of the minima and $\Delta Q$ held fixed. The photon ends on the ionized curve, so that curve decides the relaxation energy:

$$V_i(0)-E_{th}=\tfrac12r^2\omega^2\Delta Q^2=r^2\lambda .$$

For $r=0.9$ it is $0.81\times0.90=0.729$ eV, and the vertical energy at the minimum is 1.929 eV. The difference $D$ now also contains $\tfrac12(r^2-1)\omega^2Q^2$. Its thermal mean is

$$\tfrac14(r^2-1)\hbar\omega\coth\frac{\hbar\omega}{2kT}\approx-0.003\ \text{eV},$$

which brings the centroid to 1.926 eV. In equilibrium $Z_i$ becomes $e^{-E_{th}/kT}/[2\sinh(rx/2)]$, so the free energy of ionization is

$$-kT\ln\frac{Z_i}{Z_t}=E_{th}+kT\ln\frac{\sinh(rx/2)}{\sinh(x/2)} .$$

The last term is $-3.75$ meV at 300 K. For this single mode, a 10 % softening moves the optical centroid by 0.17 eV and the equilibrium depth by about 4 meV. In a real film many modes may soften, and their equilibrium shifts add: ten modes of this frequency would give ten times as much.

**Q:** Could a strange curve make the optical energy smaller than the thermal depth?

**A:** Not with these definitions. The vertical point lies on the ionized curve, and no point on a curve is below its lowest minimum. Thus $V_i(0)-V_t(0)\ge E_{th}$ for any shape. The size of the excess does depend on the shape. Replace the ionized parabola by a Morse curve 10 eV deep with the same curvature at its minimum. In the variable $u$ its relaxation energy is

$$\lambda_M=D_M\left(1-e^{\pm\alpha}\right)^2,\qquad \alpha=\sqrt{\lambda/D_M}=0.3,$$

with $D_M=10$ eV. The sign says whether the occupied geometry lies on the compressed ($+$) or the stretched ($-$) side. The results are 1.22 and 0.67 eV instead of 0.90 eV. In this example anharmonicity raises the correction by 36 % or lowers it by 25 %, but does not remove it. A shallower Morse curve would change it more.

**Q:** When would my original reading have been right?

**A:** When $\lambda$ is small compared with the accuracy you need. A weakly bound electron spread over many atoms may hardly displace any of them, and then $\Delta Q\to0$ and the two energies merge. For a compact deep trap you have to show that before you use it.

**Q:** How much harm does the wrong energy do in my retention estimate?

**A:** Use your law $t=\nu^{-1}e^{E/kT}$ with the same round attempt rate $\nu=10^{13}$ s$^{-1}$ for both energies. At 300 K the thermal depth gives $1.4\times10^7$ s, about five and a half months. The optical energy gives $1.9\times10^{22}$ s. Their ratio is

$$e^{(E_{opt}-E_{th})/kT}=e^{\lambda/kT}=e^{0.9/0.02585}\approx1.3\times10^{15}.$$

At 398 K, where $kT=34.30$ meV, the times are 157 s and $3.9\times10^{13}$ s. These are mean times of an exponential decay. At 398 K, a trap that seemed permanent would more likely than not be empty after three minutes.

**Q:** Should I trust those 157 seconds for a real HfO$_2$ film?

**A:** No, they illustrate the exponent. The depth, phonon energy and coupling are rough choices, and traps in real films vary. The assumption a working device breaks most clearly is that of zero field. If ionization leaves a positive centre, the electron at distance $s$ has the energy $-e^2/(4\pi\epsilon s)-eFs$. Its maximum is at $s^2=e/(4\pi\epsilon F)$, where both terms are equal, and it lies below the zero-field edge by

$$\Delta E=2eFs=e\sqrt{\frac{eF}{\pi\epsilon}} .$$

With a rough optical relative permittivity of 4, this Poole–Frenkel lowering is 0.12 eV at 0.1 MV/cm and 0.38 eV at 1 MV/cm. For escape straight along the electric force, even the smaller value shortens the 300 K time by $e^{0.12/0.02585}\approx100$. Other directions gain less. An average over all of them, with the barrier taken as unchanged for directions against the force, gives a factor of about 18. The optical permittivity assumes that the lattice stands still during the escape. At 0.1 MV/cm the maximum lies 6 nm out, and a thermal electron with a rough mass of $0.2\,m_e$ needs about a third of a vibrational period to get there (about three quarters with the free-electron mass), so the lattice may partly respond. A larger permittivity then applies, and with a value of 10 the average factor is only about 5. The two fields considered here are 2.5 % and 25 % of a rough breakdown field of 4 MV/cm. The 2.1 eV photon has 36 % of a rough band gap of 5.8 eV, so it does not excite electrons across the ideal gap.

**Q:** Can the electron tunnel straight out into the band?

**A:** The lattice matters here too. If it starts cold, energy conservation leaves the tunnelling electron at least $E_{th}$ below the band edge, and exactly $E_{th}$ only if the lattice ends in its relaxed ground state. For a triangular barrier of this lowest height and effective mass $m^*$, the semiclassical factor is

$$\exp\!\left[-\frac{4\sqrt{2m^*}\,E_{th}^{3/2}}{3\hbar eF}\right].$$

This leaves out the vibrational overlap, whose weight is $e^{-S}$ for that transition, so it overestimates tunnelling from a cold lattice. With a rough $m^*=0.2\,m_e$ it is about $10^{-174}$ at 0.1 MV/cm, against a thermal factor $e^{-E_{th}/kT}$ of $10^{-20.2}$ at 300 K. Tunnelling from the full depth is negligible there, although thermally assisted tunnelling through the very top of a triangular barrier can still change the rate by a factor of order two. At 1 MV/cm it is $10^{-17.4}$. For escape straight along the force, the field lowering raises the thermal factor to about $10^{-13.8}$; averaged over all directions it is about $10^{-15.0}$. The Coulomb attraction behind this lowering also thins the tunnel barrier, which the triangular estimate leaves out. A warm lattice can also supply part of the energy, so that the electron tunnels through the thinner upper part of the barrier. At that field a purely thermal law is no longer safe.

**Q:** So I should measure thermal emission at low field and take the slope.

**A:** Yes, and then correct the slope. Suppose the capture cross-section is constant. Detailed balance makes the emission rate proportional to the thermal velocity, which goes as $T^{1/2}$, and to the band density of states, which goes as $T^{3/2}$. The product $T^2$ adds $2kT$, or 52 meV at 300 K, to the raw slope. If the capture cross-section is thermally activated, its barrier is added too. Finally, if the depth falls as $E_{th}(T)=E_0-\beta T$, then $E_{th}/kT=E_0/kT-\beta/k$, and the slope returns $E_0$. For a rough $\beta=0.3$ meV/K that is 0.09 eV more than the depth at 300 K. For our trap at 300 K each of these corrections is below a tenth of an electronvolt, and together they come to about 0.17 eV (about 0.21 eV at 398 K), while reading the optical energy as the depth costs 0.9 eV.
